# Jackiw-Rebbi states and the surface cone of a band-inverted telluride, part 2

We seek the surface states of a layered telluride such as Sb₂Te₃, which lies at \(z<0\). Energies are in eV and lengths in nm. The model, to second order in wavevector, is

\[
H=D_1k_z^2+D_2k^2+(M+B_1k_z^2+B_2k^2)\tau_z+A_1k_z\tau_y+A_2\tau_x(k_x\sigma_y-k_y\sigma_x). \tag{9}
\]

The in-plane wavevector is \(\mathbf k=(k_x,k_y)\), with length \(k\); along the surface normal, \(k_z\to-i\partial_z\). The Pauli matrices \(\tau\) act on two orbitals, with \(\tau_z=+1\) for the even pair and \(-1\) for the odd pair. The matrices \(\sigma\) act on a pair of states labelled as spin; the true spin polarization can be smaller than \(\langle\boldsymbol\sigma\rangle\). The constants \(A_1,A_2,B_1,B_2\) are positive, \(D_1,D_2\) make the conduction and valence bands unequal, and \(M<0\) means inverted bands.

For \(D_1=D_2=0\) and \(k=0\), a zero-energy state \(\chi_sf(z)\), with \(\tau_x\chi_s=s\chi_s\) and \(s=\pm1\), in a mass profile \(m(z)\) satisfies

\[
mf-sA_1f'-B_1f''=0 . \tag{7}
\]

If the mass runs from \(M_-<0\) on the left to \(M_+>0\) on the right, there is exactly one zero mode per spin, the Jackiw-Rebbi state, with \(s=-1\). Where the mass is constant, it is built from exponentials \(e^{\lambda z}\) with

\[
B_1\lambda^2-A_1\lambda-M_\pm=0 . \tag{8}
\]

Here \(M_-=M\). In the linear model (\(B_1=0\)), the amplitude decays into the inverted side over \(A_1/|M|\).

In-plane motion turns the two zero modes into a cone \(E=\pm A_2k\), described by

\[
H_{\rm surf}=A_2(\sigma_xk_y-\sigma_yk_x)=A_2k\,\boldsymbol\sigma\cdot\mathbf n,\qquad
\mathbf n=\frac{(k_y,-k_x)}{k}. \tag{6}
\]

On the upper branch \(\langle\boldsymbol\sigma\rangle=\mathbf n\).

### 10. From an outer mass to a hard wall

First set \(D_1=D_2=0\) and \(k=0\). Let the mass jump from \(M<0\) to \(M_+>0\) at \(z=0\), with the same \(B_1\) on both sides. Outside, the decaying root is

\[
\lambda_{\rm out}=\frac{A_1-\sqrt{A_1^2+4B_1M_+}}{2B_1}\;\longrightarrow\;-\sqrt{M_+/B_1}
\qquad(M_+\to\infty).
\]

A finite jump in mass leaves \(f\) and \(f'\) continuous, so \(f(0)=f'(0)/\lambda_{\rm out}\). As \(M_+\) grows, this ratio goes to zero. The limit is a hard wall with \(f(0)=0\), and inside the material

\[
f(z)=e^{\lambda_1z}-e^{\lambda_2z},\qquad
\lambda_{1,2}=\frac{A_1\pm\sqrt{A_1^2-4B_1|M|}}{2B_1}. \tag{10}
\]

Both exponentials must decay into the material, which requires \(-M/B_1>0\). The surface state is thus the Jackiw-Rebbi state of a wall whose outer side has been made impenetrable. (If the roots coincide, \(f=ze^{\lambda z}\).)

Two regimes follow from (10). If \(4B_1|M|\ll A_1^2\), expanding the square root gives the smaller root \(\lambda\approx|M|/A_1\), the decay of the linear model. If \(4B_1|M|>A_1^2\), the roots are complex: the amplitude oscillates, and it decays over \(2B_1/A_1\), a length that does not contain \(M\). It is still related to the gap: once \(2B_1|M|>A_1^2\), the smallest separation of the bulk bands along the line \(k=0\) lies at \(k_z\ne0\) and depends on \(A_1\) and \(B_1\) as well as on \(M\).

### 11. Unequal bands

Now restore \(D_1\) and \(D_2\). Define

\[
d=\frac{D_1}{B_1},\qquad K=\sqrt{1-d^2},\qquad M_k=M+B_2k^2,
\]

with \(|d|<1\), so that the two bands curve in opposite directions at large \(k_z\). The operator \(h=(k_x\sigma_y-k_y\sigma_x)/k\) commutes with \(H\), and \(h^2=1\). It can be replaced by \(\pm1\). Write \(a=A_2kh\).

The asymmetric term can be expressed through the mass operator:

\[
-D_1\partial_z^2=d\,(M_k-B_1\partial_z^2)-dM_k .
\]

Try \(\psi=\chi f(z)\), with a constant real orbital vector \(\chi=(p,q)\) and \(f(0)=0\). With \(E'=E+dM_k-D_2k^2\), the equation \(H\psi=E\psi\) reads

\[
(\tau_z+d)\chi\,(M_k-B_1\partial_z^2)f-i\tau_y\chi\,A_1f'=(E'-a\tau_x)\chi\,f . \tag{11}
\]

This becomes one equation for \(f\) if all three vectors are parallel. Require

\[
(\tau_z+d)\chi=\kappa\,i\tau_y\chi,\qquad (E'-a\tau_x)\chi=\mu\,i\tau_y\chi,\qquad i\tau_y\chi=(q,-p).
\]

The components of the first condition are \((1+d)p=\kappa q\) and \((1-d)q=\kappa p\). Multiplying them gives \(\kappa^2=1-d^2\). With \(r=q/p=(1+d)/\kappa\),

\[
r^2=\frac{(1+d)^2}{1-d^2}=\frac{1+d}{1-d}.
\]

The components of the second condition are \(E'=(a+\mu)r\) and \(E'r=a-\mu\). Eliminating \(E'\) gives \(a-\mu=r^2(a+\mu)\), so

\[
\mu=a\,\frac{1-r^2}{1+r^2}=-da,\qquad
E'=a(1-d)r=\frac{a(1-d^2)}{\kappa}=\kappa a .
\]

Equation (11) has thus been reduced to

\[
\kappa(M_k-B_1\partial_z^2)f-A_1f'+da\,f=0 .
\]

Inserting \(e^{\lambda z}\) gives roots with the sum \(-A_1/(\kappa B_1)\). Decay into \(z<0\) needs a positive sum, so \(\kappa=-K\). Label the upper and lower branches by \(\nu=\pm1\), with \(a=-\nu A_2k\). The energy is

\[
E_\nu(k)=-d(M+B_2k^2)+D_2k^2+\nu KA_2k , \tag{12}
\]

and the roots satisfy

\[
KB_1\lambda^2-A_1\lambda-(KM_k+\nu dA_2k)=0 . \tag{13}
\]

Their product is positive, and the state exists, when

\[
KM_k+\nu dA_2k<0 . \tag{14}
\]

This is an exact solution of model (9) with a hard wall. The construction does not exclude further surface states of another form.

The asymmetry moves the Dirac point to \(-dM\) and reduces the velocity by the factor \(K\). The reason is visible in \(\chi\): \(\langle\tau_x\rangle=2r/(1+r^2)=\kappa=-K\), so the orbital vector has tilted away from \(\tau_x=-1\), and the in-plane term acts with reduced weight. From \(h=-\boldsymbol\sigma\cdot\mathbf n\) it follows that \(\boldsymbol\sigma\cdot\mathbf n=\nu\), the same sense of rotation as in (6).

### 12. Where the branches end

At equality in (14), one root of (13) reaches zero and the state spreads into the bulk. There \(M_k=-\nu dA_2k/K\), and (12) gives

\[
E-D_2k^2=\nu A_2k\left(\frac{d^2}{K}+K\right)=\frac{\nu A_2k}{K}.
\]

The bulk band at \(k_z=0\) has \(E-D_2k^2=\nu\sqrt{M_k^2+A_2^2k^2}\), which is the same value, since \(1+d^2/K^2=1/K^2\). Each branch therefore joins its bulk band. For \(d\ne0\) the two do so at different \(k\).

### 13. An example of the Sb₂Te₃ type

Take the rounded values \(M=-0.15\) eV, \(A_1=0.20\) and \(A_2=0.30\) eV nm, \(B_1=0.15\), \(B_2=0.50\), \(D_1=0.03\) and \(D_2=0.15\) eV nm². They give a gap and a surface velocity of the size found in Sb₂Te₃, but they are not a fit to that material. The signs and sizes of \(D_1\) and \(D_2\) in particular are illustrative, and they affect where the Dirac point lies relative to the band edges. Scanning the bulk bands of (9) over wavevector gives an indirect gap of 0.26 eV, with the valence band top at \(-0.11\) eV.

Here \(d=0.03/0.15=0.20\) and \(K=\sqrt{0.96}=0.980\). The Dirac point lies at \(-0.20\times(-0.15)=0.030\) eV, inside the gap. The slope is \(KA_2=0.294\) eV nm, and division by \(\hbar\) gives a velocity of \(4.5\times10^5\) m/s. With \(k\) in nm⁻¹ and \(E\) in eV, the branches are

\[
E_\pm=0.030+0.05\,k^2\pm0.294\,k ,
\]

where \(0.05=D_2-dB_2\). By (14), the upper one ends at 0.49 nm⁻¹ and the lower one at 0.61 nm⁻¹.

At \(k=0\), the discriminant of (13) is \(A_1^2-4K^2B_1|M|=0.040-0.086<0\), so the state is in the oscillatory regime. The amplitude decays over \(2KB_1/A_1=1.47\) nm, with oscillation wavenumber \(\beta=0.73\) nm⁻¹. The linear length \(A_1/|M|=1.33\) nm is close to this, but for these parameters the agreement is a coincidence: one length is proportional to \(B_1/A_1\), the other to \(A_1/|M|\). The mean depth, from numerical integration of the density, is 1.4 nm.

How good is the hard wall? Integrating the zero-mode equation numerically with \(D_1=0\) gives the squared overlap between the state at a finite outer mass and the hard-wall state. It is 0.50 for an outer mass of 0.15 eV, 0.96 for 4 eV and 0.9996 for 400 eV. Against a narrow-gap neighbour with an outer mass of 0.15 eV, about a third of the state lies outside the telluride, and the hard-wall profile should not be used.

### 14. Thin films

A film has a surface state on each face. To leading order, their coupling contains the tail of one state at the opposite face once. By (13) at \(k=0\), that tail is built from \(e^{-(\alpha\pm i\beta)L}\), where \(L\) is the thickness and \(1/\alpha=1.47\) nm. Lengthening the film by \(\pi/\beta=4.3\) nm reverses the sign of the tail and multiplies its size by

\[
e^{-\pi\alpha/\beta}=0.054 ,
\]

and to this order the splitting at \(k=0\) shrinks by the same factor. The splitting does not fall steadily in between. In this model it vanishes whenever \(L\) is a multiple of \(\pi/\beta\), because \(e^{\alpha z}\sin\beta z\) and \(e^{-\alpha z}\sin\beta z\) then both vanish at the two faces and give two states of the same energy. Away from these zeros, the factor holds to within a few percent for starting thicknesses of 4 to 6 nm; starting from 3 nm, it is 0.045. Diagonalization in a basis of sine functions that vanish at both faces gives splittings of 135, 17 and 1.0 meV for films of 3, 6 and 10 nm. At 3 nm the splitting is about half the bulk gap, and the picture of two separate surfaces has failed.

### 15. What the model leaves out

Place the Fermi level 0.05 eV above the Dirac point. Then \(0.05k^2+0.294k=0.05\) gives \(k=0.165\) nm⁻¹. One state per wavevector fills a disc, so the density is \(\pi k^2/(2\pi)^2=k^2/4\pi\), or \(2.2\times10^{11}\) cm⁻² per surface.

The threefold crystal axis allows a cubic warping term of size up to \(Rk^3\). With a rough \(R=0.25\) eV nm³ it reaches 1.1 meV here, small beside 50 meV. It grows as \(k^3\) and matters farther from the Dirac point.

A field of 0.5 MV/cm along \(z\) changes the potential energy by 0.05 eV per nm. Multiplied by the mean depth, this is a first-order shift of about 71 meV with respect to the potential at the surface, more than a quarter of the gap. The same field drives electrons from the valence to the conduction band. Following the bulk state at \(k=0\) numerically, while the field sweeps \(k_z\) through the gap, gives a transition probability of about \(1.4\times10^{-3}\) per passage; without the quadratic term it is \(0.85\times10^{-3}\). Both estimates assume that the field is not screened inside the telluride. At this strength the assumption can hold only briefly. Summing the linear tunnelling formula over the in-plane wavevectors, with the gap taken at each \(k\), gives about \(10^{30}\) electron-hole pairs per cm³ and second, or \(10^{17}\) cm⁻³ in about 0.1 ps. Screening the field takes more: for a rough relative permittivity of 40, the sheet charge \(\varepsilon\varepsilon_0F/e\) is about \(10^{13}\) cm⁻², which this rate supplies in a 10 nm film in about 10 ps. The numbers show the scale of the effects, not the behaviour of a film held in a steady field.

At 358 K, filling the model bands with equal numbers of thermal electrons and holes gives \(1.1\times10^{17}\) cm⁻³ of each. Multiplied by a thickness of 10 nm, this is \(1.1\times10^{11}\) cm⁻² of each. The surfaces must be counted at the same temperature and Fermi level. That level lies close to the Dirac point, where a linear cone holds \((\pi/12)(k_BT/KA_2)^2\), or about \(2.9\times10^{11}\) cm⁻², of thermal electrons and holes together. The interior would then hold about a quarter of all carriers, the two surfaces the rest. The estimate ignores the quantization of \(k_z\), which in so thin a film lowers the interior share to roughly an eighth. If the mobilities are comparable, the interior of an undoped film of the model carries a minor but not negligible part of the current.

### 16. The real material

Sb₂Te₃ has inverted bands and a surface cone, with a gap of roughly 0.2 to 0.3 eV and velocities of a few \(10^5\) m/s; the example lies in that range. The constants along \(z\) are less certain. With \(B_1\), \(D_1\) and \(M\) held fixed, halving \(A_1\) would double the decay length to 2.9 nm, so the envelope of the film splitting would fall more slowly with thickness. The splitting of a given film could rise or fall, because the oscillation and the prefactor change as well.

The assumption that real samples break most strongly is that of an empty bulk. Sb₂Te₃ is usually rich in holes. A rough \(5\times10^{19}\) cm⁻³ puts \(5\times10^{13}\) cm⁻² into a 10 nm film, more than two hundred times the surface density of section 15. Filling the model bands at 300 K then places the Fermi level at \(-0.30\) eV, about 0.33 eV below the Dirac point. The lower branch ends at

\[
0.030+0.05(0.612)^2-0.294(0.612)=-0.131\ \mathrm{eV}.
\]

Without band bending at the surface, the Fermi level of the model does not cut the cone at all. So deep in the band, a second-order expansion gives no more than a rough position. But even with holes filling the lower branch to its end, each surface would hold only \(0.612^2/4\pi\) nm⁻², or \(3\times10^{12}\) cm⁻². If the mobilities are comparable, the bulk therefore carries most of the current until the doping is compensated. An ordinary gate cannot do this alone: removing \(5\times10^{13}\) holes per cm² through SiO₂ would take a field of 23 MV/cm, well above its breakdown field of roughly 10 MV/cm.

Sb₂Te₃ is also a constituent of phase-change alloys and of layered stacks with GeTe. In such stacks the telluride layers can be a few nanometres thick, the neighbours are not hard walls, and the band edges are offset. An offset moves the crossing in energy and can lower the velocity of the cone. If it is so large that the two gaps no longer overlap, there is no common gap in which the state could lie. If time reversal holds, the two states at \(k=0\) remain degenerate as a Kramers pair. Coupling to another interface can shift such pairs in energy, but it cannot split one. Nothing derived here shows that the interface state takes part in the switching of a memory cell.

Numbers in the example were calculated in double precision.
